# The chelate effect and the choice of standard concentration: verification in Python

```python
# Result under test: for MA2 + B <=> MB + 2 A (A one donor, B two donors)
# Kc = [MB][A]^2/([MA2][B]) is a concentration. The pure number Kc/c_std, and
# with it the standard free energy and entropy, depends on the standard
# concentration c_std; the composition of a real solution does not.
# Symbols: k = one-donor binding constant per site (L/mol),
# c_eff = local concentration of the second donor of B after the first binds,
# Kc = 2 c_eff, alpha = thermal expansion coefficient of the solvent.
# Concentrations are in mol/L, energies in J/mol unless a label says otherwise.
import itertools
import numpy as np
from scipy.constants import R, N_A
from scipy.optimize import minimize_scalar, brentq
from scipy.special import gammaln, xlogy

T = 298.15
k_site, c_eff = 100.0, 5.0
density, molar_mass, alpha = 0.87, 92.14, 1.1e-3   # toluene, rough: kg/L, g/mol, 1/K
c_solvent = 1000 * density / molar_mass


def site_weights(a, b):
    """Enumerate both sites: empty, A, or either end of a B molecule."""
    w = dict.fromkeys(["M", "MA", "MA2", "one arm", "arm+A", "two arms", "chelate"], 0.0)
    names = {(0, 0): "M", (1, 0): "MA", (2, 0): "MA2", (0, 1): "one arm",
             (1, 1): "arm+A", (0, 2): "two arms"}
    for state in itertools.product(["empty", "A", "end1", "end2"], repeat=2):
        n_a = state.count("A")
        n_b = state.count("end1") + state.count("end2")
        w[names[(n_a, n_b)]] += (k_site * a)**n_a * (k_site * b)**n_b
        if set(state) == {"end1", "end2"}:      # both ends of the same molecule
            w["chelate"] += k_site**2 * b * c_eff
    return w


unit = site_weights(1.0, 1.0)
beta_A2, beta_B = unit["MA2"], unit["chelate"]
Kc = beta_B / beta_A2
assert abs(Kc / (2 * c_eff) - 1) < 1e-12


def gap(x):
    w = site_weights(x, x / 2)
    return np.log(w["chelate"] / w["MA2"])


crossover = brentq(gap, 1e-3, 1e3)
assert abs(crossover / c_eff - 1) < 1e-8

# Tether: ratio of configurational integrals against the density at the site.
rms, d, well = 0.30, 0.28, 0.01                  # nm
s2 = rms**2 / 3
grid = np.linspace(-6 * well, 6 * well, 121)
boltz = np.exp(-grid**2 / (2 * well**2))
pair = np.outer(boltz, boltz)
separation = grid[:, None] - grid[None, :]


def axis_average(offset):
    p = np.exp(-(separation + offset)**2 / (2 * s2)) / np.sqrt(2 * np.pi * s2)
    return np.sum(pair * p) / np.sum(pair)


to_molar = 1e24 / N_A                            # nm^-3 to mol/L
K_tether = 2 * axis_average(d) * axis_average(0)**2 * to_molar
c_tether = (2 * np.pi * s2)**-1.5 * np.exp(-d**2 / (2 * s2)) * to_molar
assert abs(K_tether / (2 * c_tether) - 1) < 5e-3  # finite width of the wells


def equilibrate(start, nu, K_std, c_std):
    """Minimize the free energy; returns converted fraction and composition."""
    start, nu = np.array(start), np.array(nu)
    limit = min(start[nu < 0] / -nu[nu < 0])

    def free_energy(f):
        c = start + nu * f * limit
        return (-f * limit * np.log(K_std) + np.sum(xlogy(c, c / c_std) - c)) / limit
    f = minimize_scalar(free_energy, bounds=(0, 1), method="bounded",
                        options={"xatol": 1e-12}).x
    return f, start + nu * f * limit


nu_chel = [-1, -1, 1, 2]                         # MA2, B, MB, A
start = np.array([0.010, 0.050, 0.0, 0.080])
standards = [0.001, 1.0, density, c_solvent, 100.0]
labels = ["0.001 mol/L", "1 mol/L", "1 mol/kg", "mole fraction", "100 mol/L"]
fractions = [equilibrate(start, nu_chel, Kc / c, c)[0] for c in standards]
assert np.ptp(fractions) < 1e-6
f0, comp = equilibrate(start, nu_chel, Kc, 1.0)
f_dil, comp_dil = equilibrate(start / 10, nu_chel, Kc, 1.0)
f_wrong, _ = equilibrate(start, nu_chel, Kc / c_solvent, 1.0)
assert abs(f_wrong - f0) > 0.05
for c in (comp, comp_dil):
    assert abs(c[2] * c[3]**2 / (c[0] * c[1]) / Kc - 1) < 1e-3


def canonical_fraction(dilution):
    """Sum over whole molecules in a fixed volume; no standard state enters."""
    n_metal, n_b, n_a = 200, 1000, 1600
    volume = dilution * n_metal / (start[0] * N_A)          # L
    n = np.arange(n_metal + 1)
    log_w = (n * np.log(Kc * N_A * volume) - gammaln(n_metal - n + 1)
             - gammaln(n_b - n + 1) - gammaln(n + 1) - gammaln(n_a + 2 * n + 1))
    w = np.exp(log_w - log_w.max())
    return np.sum(n * w) / np.sum(w) / n_metal


f_count, f_count_dil = canonical_fraction(1), canonical_fraction(10)
assert abs(f_count - f0) < 5e-4 and abs(f_count_dil - f_dil) < 5e-4
ratio, ratio_dil = comp[2] / comp[0], comp_dil[2] / comp_dil[0]
assert ratio_dil > 5 * ratio

# One-for-one exchange: alkoxide + Hacac <=> acac complex + alcohol.
K_one = 10.0
nu_one = [-1, -1, 1, 1]
f_one, _ = equilibrate(start, nu_one, K_one, 1.0)
f_one_other, _ = equilibrate(start, nu_one, K_one, c_solvent)
assert abs(f_one - f_one_other) < 1e-6


def dG(temp, c_std):
    return -R * temp * np.log(Kc / c_std)


def dG_molefraction(temp):
    return dG(temp, c_solvent / (1 + alpha * (temp - T)))


def entropy(func, h=0.01):
    return -(func(T + h) - func(T - h)) / (2 * h)


S = [entropy(lambda t, c=c: dG(t, c)) for c in standards]
for c, s in zip(standards, S):
    assert abs((s - S[1]) + R * np.log(c)) < 1e-5
    assert abs(dG(T, c) + T * s) < 1e-2           # enthalpy stays zero
S_x = entropy(dG_molefraction)
H_x = dG_molefraction(T) + T * S_x
assert abs(H_x / (alpha * R * T**2) - 1) < 1e-4

# Sizes of neglected effects at the free ligand concentrations of the example.
w = site_weights(comp[3], comp[1])
rel = {name: 100 * value / w["chelate"] for name, value in w.items()}
free_M = comp[2] / w["chelate"]
other_site = 1 + k_site * comp[3] + 2 * k_site * comp[1]
bridged = 200 * (2 * k_site * free_M * other_site)**2 * comp[1] / comp[2]
chelate_share = 100 * w["chelate"] / sum(w.values())
crowding = 100 * comp.sum() / c_solvent
T_hot, H_trial = 350.0, 5000.0
K_factor = np.exp(H_trial / R * (1 / T - 1 / T_hot))

print(f"temperature: {T:.2f} K")
print(f"one-donor constant k: {k_site:.0f} L/mol")
print(f"effective concentration c_eff: {c_eff:.1f} mol/L")
print(f"beta(MA2): {beta_A2:.3e} L^2/mol^2")
print(f"beta(MB): {beta_B:.3e} L/mol")
print(f"Kc: {Kc:.2f} mol/L")
print(f"solvent density (rough): {density:.2f} kg/L")
print(f"solvent molar mass: {molar_mass:.2f} g/mol")
print(f"solvent concentration: {c_solvent:.2f} mol/L")
print("standard; c_std mol/L; K_std; log10 K_std; dG kJ/mol; dS J/(mol K)")
for name, c, s in zip(labels, standards, S):
    print(f"  {name}; {c:.3f}; {Kc/c:.4g}; {np.log10(Kc/c):.3f}; "
          f"{dG(T, c)/1000:.2f}; {s:.2f}")
print("  (dS above: c_std held fixed as temperature changes)")
print(f"solvent expansion coefficient (rough): {alpha:.1e} 1/K")
print(f"mole-fraction standard with expansion, dH: {H_x/1000:.2f} kJ/mol")
print(f"mole-fraction standard with expansion, dS: {S_x:.2f} J/(mol K)")
print("start MA2, B, MB, A: " + ", ".join(f"{c:.3f}" for c in start) + " mol/L")
print("equilibrium MA2, B, MB, A: " + ", ".join(f"{c:.6f}" for c in comp) + " mol/L")
print(f"converted fraction, free-energy minimum: {f0:.5f}")
print(f"spread of this fraction over all standards: {np.ptp(fractions):.1e}")
print(f"converted fraction, molecule counting: {f_count:.5f}")
print(f"ratio MB/MA2: {ratio:.1f}")
print("diluted tenfold MA2, B, MB, A: " + ", ".join(f"{c:.3e}" for c in comp_dil) + " mol/L")
print(f"diluted tenfold, converted fraction: {f_dil:.5f}")
print(f"diluted tenfold, molecule counting: {f_count_dil:.5f}")
print(f"diluted tenfold, ratio MB/MA2: {ratio_dil:.1f}")
print(f"fraction if mole-fraction K is used with 1 mol/L: {f_wrong:.4f}")
print(f"one-for-one exchange, chosen K: {K_one:.1f}")
print(f"one-for-one fraction, c_std 1 mol/L: {f_one:.5f}")
print(f"one-for-one fraction, same K, c_std solvent: {f_one_other:.5f}")
print(f"crossover [A] at [A]=2[B]: {crossover:.3f} mol/L")
print(f"tether rms length, site distance, well width: {rms:.2f}, {d:.2f}, {well:.2f} nm")
print(f"tether estimate of c_eff: {c_tether:.2f} mol/L")
print(f"tether Kc from configurational integrals: {K_tether:.2f} mol/L")
print("neglected species and MA2, relative to MB:")
for name in ["MA2", "MA", "M", "one arm", "arm+A", "two arms"]:
    print(f"  {name}: {rel[name]:.3f} %")
print(f"  metal in dimers with a single B bridge: {bridged:.3f} %")
print(f"MB share of metal with one-arm species, no bridges: {chelate_share:.1f} %")
print(f"solute relative to solvent: {crowding:.2f} %")
print(f"Kc factor, {T:.2f} to {T_hot:.0f} K, dH {H_trial/1000:.0f} kJ/mol: {K_factor:.2f}")
print("finished without a failed check")
```

Output:

```
temperature: 298.15 K
one-donor constant k: 100 L/mol
effective concentration c_eff: 5.0 mol/L
beta(MA2): 1.000e+04 L^2/mol^2
beta(MB): 1.000e+05 L/mol
Kc: 10.00 mol/L
solvent density (rough): 0.87 kg/L
solvent molar mass: 92.14 g/mol
solvent concentration: 9.44 mol/L
standard; c_std mol/L; K_std; log10 K_std; dG kJ/mol; dS J/(mol K)
  0.001 mol/L; 0.001; 1e+04; 4.000; -22.83; 76.58
  1 mol/L; 1.000; 10; 1.000; -5.71; 19.14
  1 mol/kg; 0.870; 11.49; 1.060; -6.05; 20.30
  mole fraction; 9.442; 1.059; 0.025; -0.14; 0.48
  100 mol/L; 100.000; 0.1; -1.000; 5.71; -19.14
  (dS above: c_std held fixed as temperature changes)
solvent expansion coefficient (rough): 1.1e-03 1/K
mole-fraction standard with expansion, dH: 0.81 kJ/mol
mole-fraction standard with expansion, dS: 3.20 J/(mol K)
start MA2, B, MB, A: 0.010, 0.050, 0.000, 0.080 mol/L
equilibrium MA2, B, MB, A: 0.000240, 0.040240, 0.009760, 0.099520 mol/L
converted fraction, free-energy minimum: 0.97598
spread of this fraction over all standards: 2.9e-08
converted fraction, molecule counting: 0.97602
ratio MB/MA2: 40.6
diluted tenfold MA2, B, MB, A: 2.490e-06, 4.002e-03, 9.975e-04, 9.995e-03 mol/L
diluted tenfold, converted fraction: 0.99751
diluted tenfold, molecule counting: 0.99751
diluted tenfold, ratio MB/MA2: 400.6
fraction if mole-fraction K is used with 1 mol/L: 0.8259
one-for-one exchange, chosen K: 10.0
one-for-one fraction, c_std 1 mol/L: 0.82548
one-for-one fraction, same K, c_std solvent: 0.82548
crossover [A] at [A]=2[B]: 5.000 mol/L
tether rms length, site distance, well width: 0.30, 0.28, 0.01 nm
tether estimate of c_eff: 5.49 mol/L
tether Kc from configurational integrals: 10.97 mol/L
neglected species and MA2, relative to MB:
  MA2: 2.461 %
  MA: 0.495 %
  M: 0.025 %
  one arm: 0.400 %
  arm+A: 3.981 %
  two arms: 1.610 %
  metal in dimers with a single B bridge: 0.070 %
MB share of metal with one-arm species, no bridges: 91.8 %
solute relative to solvent: 1.59 %
Kc factor, 298.15 to 350 K, dH 5 kJ/mol: 1.35
finished without a failed check
```
